# Capture lengths of random nuclei along a straight substrate step: verification in Python

```python
"""
Result under test: point nuclei placed independently and uniformly on a long
straight step, with mean spacing L, have capture lengths (distance between the
midpoints to the two neighbours) whose scaled value s = length / L has density
    p(s) = 4 s exp(-2 s),   P(>s) = (1 + 2 s) exp(-2 s).
Symbols: x = nucleus position (nm), gap = distance between neighbours,
lag = edge speed times nucleation time (nm), ring = length of the closed line.
Effects left out of the ideal model are sized by separate simulations.
"""
from bisect import bisect_left
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial import cKDTree

rng = np.random.default_rng(20)


def survival(s):
    return (1 + 2 * s) * np.exp(-2 * s)


def capture_lengths(x, lag, ring):
    """Step length taken by each sorted nucleus; zero if its site was covered."""
    n = len(x)
    xx = np.concatenate([x - ring, x, x + ring])
    hh = np.tile(lag, 3)
    from_left = np.minimum.accumulate(hh - xx)
    from_right = np.minimum.accumulate((hh + xx)[::-1])[::-1]
    alive = ((hh - xx <= from_left) & (hh + xx <= from_right))[n:2 * n]
    xs, hs = x[alive], lag[alive]
    following = np.roll(xs, -1)
    following[-1] += ring
    right_edge = (xs + following + np.roll(hs, -1) - hs) / 2
    left_edge = np.roll(right_edge, 1)
    left_edge[0] -= ring
    result = np.zeros(n)
    result[alive] = right_edge - left_edge
    return result


def max_cdf_difference(sample, cdf):
    ordered = np.sort(sample)
    n = len(ordered)
    value = cdf(ordered)
    return max(np.max(np.arange(1, n + 1) / n - value),
               np.max(value - np.arange(n) / n))


# Rough model inputs for MoS2 on sapphire with bunched steps
L = 100.0             # mean spacing, nm
terrace = 300.0       # terrace width, nm
speed = 0.5           # edge speed, nm/s
window = 30.0         # duration of nucleation, s
depleted = 10.0       # smallest allowed separation, nm
speed_ratio = 1.2     # right-going over left-going edge speed
terrace_share = 0.05  # terrace nuclei per step nucleus
channel = 50.0        # channel length along the step, nm

# Symbolic convolution of two exponential gaps, and moments
s, g = sp.symbols("s g", positive=True)
density = sp.simplify(2 * sp.integrate(
    sp.simplify(sp.exp(-g) * sp.exp(-(2 * s - g))), (g, 0, 2 * s)))
assert sp.simplify(density - 4 * s * sp.exp(-2 * s)) == 0
moments = [sp.integrate(s**k * density, (s, 0, sp.oo)) for k in range(3)]
assert moments[0] == 1 and moments[1] == 1
assert moments[2] - 1 == sp.Rational(1, 2)

# First arrival on a fine grid, for simultaneous and delayed nucleation
small_n, cells = 60, 60000
grid = (np.arange(cells) + 0.5) * small_n / cells
small_x = np.sort(rng.uniform(0, small_n, small_n))
for largest_lag in (0.0, 1.5):
    lag = rng.uniform(0, 1, small_n) * largest_lag
    distance = np.abs(grid[:, None] - small_x[None, :])
    distance = np.minimum(distance, small_n - distance)
    owner = np.argmin(distance + lag, axis=1)
    counted = np.bincount(owner, minlength=small_n) * small_n / cells
    predicted = capture_lengths(small_x, lag, small_n)
    assert np.max(np.abs(counted - predicted)) < 2.1 * small_n / cells
    if largest_lag > 0:
        assert np.any(predicted == 0)

# Large sample of uniformly placed nuclei
n = 1_000_000
ring = n * L
x = np.sort(rng.uniform(0, ring, n))
lengths = capture_lengths(x, np.zeros(n), ring)
scaled = lengths / lengths.mean()
cdf_error = max_cdf_difference(scaled, lambda z: 1 - survival(z))
assert cdf_error < 0.004
gaps = np.diff(x) / L
gap_correlation = np.corrcoef(gaps[:-1], gaps[1:])[0, 1]
assert abs(gap_correlation) < 0.006
joint = np.mean((gaps[:-1] > 1.0) & (gaps[1:] > 0.5))
assert abs(joint - np.exp(-1.5)) < 0.004
neighbour_correlation = np.corrcoef(scaled[:-1], scaled[1:])[0, 1]
assert abs(neighbour_correlation - 0.5) < 0.01
assert abs(scaled.var() - 0.5) < 0.01

# Random step points and random channels
edges = (x[:-1] + x[1:]) / 2
starts = rng.uniform(edges[0], edges[-1] - channel, 1_000_000)
index = np.searchsorted(edges, starts)
point_mean = np.mean(edges[index] - edges[index - 1]) / L
assert abs(point_mean - 1.5) < 0.015
clear_sampled = np.mean(index == np.searchsorted(edges, starts + channel))
ell = channel / L
clear_formula = (1 + ell) * np.exp(-2 * ell)
assert abs(clear_sampled - clear_formula) < 0.005

# Fixed small number of nuclei on a closed line
N = 20
positions = np.sort(rng.uniform(0, N, (50000, N)), axis=1)
ring_gaps = np.roll(positions, -1, axis=1) - positions
ring_gaps[:, -1] += N
finite = ((ring_gaps + np.roll(ring_gaps, 1, axis=1)) / 2).ravel()


def finite_survival(z):
    u = np.clip(2 * z / N, 0, 1)
    return (1 - u)**(N - 1) + (N - 1) * u * (1 - u)**(N - 2)


finite_variance = (N - 2) / (2 * (N + 1))
assert max_cdf_difference(finite, lambda z: 1 - finite_survival(z)) < 0.004
assert abs(finite.var() - finite_variance) < 0.006
z = np.linspace(0, N / 2, 20001)
finite_shift = np.max(np.abs(finite_survival(z) - survival(z)))

# Depleted zone: sequential placement with rejection of close sites
n_zone = 40000
placed = []
while len(placed) < n_zone:
    for trial in rng.uniform(0, n_zone * L, 10000):
        k = bisect_left(placed, trial)
        if k > 0 and trial - placed[k - 1] < depleted:
            continue
        if k < len(placed) and placed[k] - trial < depleted:
            continue
        placed.insert(k, trial)
        if len(placed) == n_zone:
            break
zone = capture_lengths(np.array(placed), np.zeros(n_zone), n_zone * L) / L
assert zone.var() < 0.46
zone_short = np.mean(zone < 0.5)
assert zone_short < 1 - survival(0.5)

# Nucleation spread uniformly over a time window
delayed = capture_lengths(x, speed * rng.uniform(0, window, n), ring)
covered = np.mean(delayed == 0)
a = speed * window / L
covered_formula = 1 - quad(lambda u: np.exp(-a * u * u), 0, 1)[0]
assert abs(covered - covered_formula) < 0.002
delayed = delayed[delayed > 0]
delayed_mean = delayed.mean()
delayed = delayed / delayed_mean

# Unequal edge speeds to the right and to the left
f = speed_ratio / (1 + speed_ratio)
uneven_variance = f**2 + (1 - f)**2
meeting = x[:-1] + f * np.diff(x)
assert abs(np.var(np.diff(meeting) / L) - uneven_variance) < 0.01

# Domains that reach the step from adjacent steps and from terrace nuclei
m = 200_000
span = m * L
steps = np.column_stack([rng.uniform(0, span, 3 * m),
                         np.repeat([0.0, terrace, -terrace], m)])
extra = int(2 * terrace_share * m)
on_terrace = np.column_stack([rng.uniform(0, span, extra),
                              rng.uniform(-terrace, terrace, extra)])
probe = np.column_stack([rng.uniform(0, span, 400_000), np.zeros(400_000)])
lost_adjacent = np.mean(cKDTree(steps).query(probe)[1] >= m)
lost_both = np.mean(
    cKDTree(np.vstack([steps, on_terrace])).query(probe)[1] >= m)
adjacent_estimate = np.exp(-2 * terrace / L)
assert abs(lost_adjacent / adjacent_estimate - 1) < 0.3  # few hundred rare gaps
assert lost_both > lost_adjacent

median = brentq(lambda q: survival(q) - 0.5, 0.1, 3)
print("INPUTS (rough values)")
print(f"mean nucleus spacing L: {L:.0f} nm")
print(f"terrace width: {terrace:.0f} nm")
print(f"edge speed: {speed:.1f} nm/s")
print(f"nucleation window: {window:.0f} s")
print(f"depleted zone: {depleted:.0f} nm")
print(f"right/left speed ratio: {speed_ratio:.1f}")
print(f"terrace nuclei per step nucleus: {terrace_share:.2f}")
print(f"channel length: {channel:.0f} nm")
print("IDEAL MODEL")
print(f"number of nuclei sampled: {n}")
print(f"largest CDF difference, sample - formula: {cdf_error:.4f}")
print(f"correlation of adjacent gaps, sampled: {gap_correlation:.3f}")
print(f"correlation of adjacent capture lengths: {neighbour_correlation:.3f}")
print(f"variance of s, sampled: {scaled.var():.3f}")
print(f"standard deviation of capture length: {L * np.sqrt(0.5):.1f} nm")
print(f"most probable capture length: {L * float(sp.solve(sp.diff(density, s), s)[0]):.0f} nm")
print(f"median capture length: {L * median:.1f} nm")
print(f"fraction shorter than L/2: {1 - survival(0.5):.3f}")
print(f"fraction longer than 2L: {survival(2.0):.3f}")
print("interval of s: fraction from formula, from sample")
bins = [0, 0.5, 1, 1.5, 2, 3]
for low, high in zip(bins[:-1], bins[1:]):
    sampled = np.mean((scaled >= low) & (scaled < high))
    print(f"  {low:.1f} to {high:.1f}: "
          f"{survival(low) - survival(high):.4f}, {sampled:.4f}")
print(f"mean domain length at a random step point: {point_mean * L:.1f} nm")
print(f"channel without meeting line, formula: {clear_formula:.3f}")
print(f"channel without meeting line, sample: {clear_sampled:.3f}")
print("NEGLECTED EFFECTS (ideal variance of s is 0.5)")
print(f"fixed number on closed line, N: {N}")
print(f"  variance of s, formula: {finite_variance:.3f}")
print(f"  variance of s, sample: {finite.var():.3f}")
print(f"  largest CDF shift from the limit: {finite_shift:.3f}")
print(f"depleted zone, variance of s: {zone.var():.2f}")
print(f"  fraction shorter than L/2: {zone_short:.3f}")
print(f"spread nucleation, covered sites, sample: {covered:.4f}")
print(f"  covered sites, formula: {covered_formula:.4f}")
print(f"  mean capture length: {delayed_mean:.1f} nm")
print(f"  variance of s: {delayed.var():.3f}")
print(f"unequal speeds, variance of s: {uneven_variance:.3f}")
print(f"step share lost to adjacent steps, sample: {lost_adjacent:.4f}")
print(f"  estimate exp(-2W/L): {adjacent_estimate:.4f}")
print(f"step share lost with terrace nuclei too: {lost_both:.3f}")
print("checks complete")
```

It prints:

```
INPUTS (rough values)
mean nucleus spacing L: 100 nm
terrace width: 300 nm
edge speed: 0.5 nm/s
nucleation window: 30 s
depleted zone: 10 nm
right/left speed ratio: 1.2
terrace nuclei per step nucleus: 0.05
channel length: 50 nm
IDEAL MODEL
number of nuclei sampled: 1000000
largest CDF difference, sample - formula: 0.0009
correlation of adjacent gaps, sampled: -0.001
correlation of adjacent capture lengths: 0.500
variance of s, sampled: 0.500
standard deviation of capture length: 70.7 nm
most probable capture length: 50 nm
median capture length: 83.9 nm
fraction shorter than L/2: 0.264
fraction longer than 2L: 0.092
interval of s: fraction from formula, from sample
  0.0 to 0.5: 0.2642, 0.2646
  0.5 to 1.0: 0.3298, 0.3289
  1.0 to 1.5: 0.2069, 0.2072
  1.5 to 2.0: 0.1076, 0.1078
  2.0 to 3.0: 0.0742, 0.0741
mean domain length at a random step point: 149.9 nm
channel without meeting line, formula: 0.552
channel without meeting line, sample: 0.552
NEGLECTED EFFECTS (ideal variance of s is 0.5)
fixed number on closed line, N: 20
  variance of s, formula: 0.429
  variance of s, sample: 0.428
  largest CDF shift from the limit: 0.020
depleted zone, variance of s: 0.41
  fraction shorter than L/2: 0.221
spread nucleation, covered sites, sample: 0.0478
  covered sites, formula: 0.0478
  mean capture length: 105.0 nm
  variance of s: 0.457
unequal speeds, variance of s: 0.504
step share lost to adjacent steps, sample: 0.0021
  estimate exp(-2W/L): 0.0025
step share lost with terrace nuclei too: 0.026
checks complete
```
